# Counting the steps in a hafnia grain's polarization switching: test program

```python
# RESULT UNDER TEST: a grain that switches after k identical, irreversible,
# sequential Poisson steps has a switching time T with coefficient of
# variation c = std(T)/mean(T) = 1/sqrt(k); hence c = 0.5 gives k = 4.
# Symbols: tau = mean time of one step, v = relative spread of the mean
# switching time between trials or devices, E = field, Ea = activation field.
# Unequal or reversible sequential Poisson steps obey c^2 >= 1/k if their
# rates are constant in time and the same in every trial. Times are in ns unless stated.
import numpy as np
from scipy.constants import e as electron_charge
from scipy.integrate import simpson, quad, cumulative_trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammainc, gammaincc

rng = np.random.default_rng(12345)


def rate_matrix(forward, backward):
    """Generator for the unswitched states; the last forward step leaves."""
    n = len(forward)
    a = np.zeros((n, n))
    for j in range(n):
        a[j, j] -= forward[j]
        if j + 1 < n:
            a[j + 1, j] += forward[j]
        if j > 0:
            a[j, j] -= backward[j]
            a[j - 1, j] += backward[j]
    return a


def moments_from_survival(t, survival):
    """Mean, coefficient of variation and skewness from S(t)."""
    m1, m2, m3 = [n * simpson(t**(n - 1) * survival, x=t) for n in (1, 2, 3)]
    var = m2 - m1**2
    skew = (m3 - 3 * m1 * m2 + 2 * m1**3) / var**1.5
    return m1, np.sqrt(var) / m1, skew


def master_equation(forward, backward=None):
    """Propagate the state probabilities and integrate the survival."""
    if backward is None:
        backward = np.zeros(len(forward))
    t = np.linspace(0.0, 120.0, 12001)
    step = expm(rate_matrix(forward, backward) * (t[1] - t[0]))
    p = np.zeros(len(forward))
    p[0] = 1.0
    survival = np.empty(len(t))
    for i in range(len(t)):
        survival[i] = p.sum()
        p = step @ p
    return moments_from_survival(t, survival)


def cv_of_sum(times):
    times = np.asarray(times)
    return np.sqrt(np.sum(times**2)) / np.sum(times)


# Equal steps: master equation against the derived law
cv_table = {}
for n in (1, 2, 3, 4, 5, 8):
    mean, cv, skew = master_equation(np.ones(n))
    assert abs(mean - n) < 1e-6
    assert abs(cv - 1 / np.sqrt(n)) < 1e-6
    assert abs(skew - 2 / np.sqrt(n)) < 1e-5
    cv_table[n] = cv

cv_measured = 0.5
k_real = 1 / cv_measured**2
k = int(round(k_real))
assert abs(cv_table[k] - cv_measured) < 1e-6

# Unequal steps: formula and lower bound
for n in (2, 4, 6):
    times = rng.uniform(0.5, 2.0, n)
    cv = master_equation(1 / times)[1]
    assert abs(cv - cv_of_sum(times)) < 1e-6
    assert cv**2 > 1 / n
five_times = np.array([1, 1, 1, 1, 8 / 3])
five_mean, five_cv, five_skew = master_equation(1 / five_times)
assert abs(five_cv - cv_measured) < 1e-6
five_skew_formula = 2 * np.sum(five_times**3) / np.sum(five_times**2)**1.5
assert abs(five_skew - five_skew_formula) < 1e-5

# Reversible steps: equivalent to exponential times 1/eigenvalue
back_ratio = 0.1
for ratio in (back_ratio, 0.5):
    back = np.full(k, ratio)
    eigenvalues = np.linalg.eigvals(-rate_matrix(np.ones(k), back))
    assert np.max(np.abs(eigenvalues.imag)) < 1e-9
    assert np.min(eigenvalues.real) > 0
    mean, cv, skew = master_equation(np.ones(k), back)
    assert abs(mean - np.sum(1 / eigenvalues.real)) < 1e-5
    assert abs(cv - cv_of_sum(1 / eigenvalues.real)) < 1e-5
    assert cv**2 > 1 / k
    if ratio == back_ratio:
        back_mean, back_cv = mean, cv

# Worked example: rough values for a hafnium zirconium oxide grain
thickness = 10.0          # nm
voltage = 2.0             # V across the film
diameter = 10.0           # nm
polarization = 20.0       # uC/cm2
tau0 = 0.1                # ns
activation_field = 16.0   # MV/cm at 300 K
breakdown_field = 4.0     # MV/cm, rough
trials = 200
field = 10 * voltage / thickness                 # MV/cm
exponent = activation_field / field
tau = tau0 * np.exp(exponent)
mean_time = k * tau
area_cm2 = np.pi / 4 * (diameter * 1e-7)**2
charge = 2 * polarization * 1e-6 * area_cm2      # C
hot_mean = k * tau0 * np.exp(exponent * 300 / 358)


# Sampling error: repeated simulated records against the linearized formula
def relative_error(n_steps, n_trials):
    return np.sqrt((1 + 1 / n_steps) / (2 * n_trials))


records = np.zeros((10000, trials))
for _ in range(k):
    records += rng.exponential(1.0, records.shape)
sample_mean = records.mean(axis=1)
sample_cv = records.std(axis=1, ddof=1) / sample_mean
standard_error = relative_error(k, trials) / np.sqrt(k)
assert abs(sample_cv.std() / standard_error - 1) < 0.06
centred = records - sample_mean[:, None]
sample_skew = np.mean(centred**3, axis=1) / np.mean(centred**2, axis=1)**1.5
skew_scatter = sample_skew.std()
distance = {}
for n in (k - 1, k + 1):
    cv_n = 1 / np.sqrt(n)
    distance[n] = abs(cv_measured - cv_n) / (cv_n * relative_error(n, trials))


# Spread of the mean time from a uniform spread of 1/E (relative rms s)
def mean_time_spread(s):
    x = np.sqrt(3) * exponent * s
    return np.sqrt(x / np.tanh(x) - 1)


def mixed_cv(v, n_steps):
    return np.sqrt((1 + v**2) * (1 + 1 / n_steps) - 1)


thickness_rms = 0.3       # nm, between devices
v_pool = mean_time_spread(thickness_rms / thickness)
cv_pool = mixed_cv(v_pool, k)
samples = 1000000
d = thickness + np.sqrt(3) * thickness_rms * rng.uniform(-1, 1, samples)
tau_device = tau0 * np.exp(activation_field * d / (10 * voltage))
assert abs(tau_device.std() / tau_device.mean() / v_pool - 1) < 0.005
unit_sum = rng.exponential(1.0, (k, samples)).sum(axis=0)
pooled = tau_device * unit_sum
assert abs(pooled.std() / pooled.mean() / cv_pool - 1) < 0.006
assert v_pool < cv_measured
k_corrected = (1 + v_pool**2) / (cv_measured**2 - v_pool**2)
corrected = tau_device * rng.gamma(k_corrected, 1.0, samples)
assert abs(corrected.std() / corrected.mean() / cv_measured - 1) < 0.006
s_limit = brentq(lambda s: mean_time_spread(s) - cv_measured, 1e-3, 0.3)

noise_rms = 0.01          # pulse amplitude, relative rms
cv_noise = mixed_cv(mean_time_spread(noise_rms), k)
drift_range = 0.02        # total linear drift of Ea over the record
cv_drift = mixed_cv(mean_time_spread(drift_range / np.sqrt(12)), k)

# Voltage rise: delay formula against time-dependent step rates
rise = 5.0                # ns, exponential rise constant


def rate_ratio(t):
    reached = -np.expm1(-np.maximum(t, 1e-9) / rise)
    return np.exp(-exponent * (1 / reached - 1))


delay = quad(lambda t: 1 - rate_ratio(t), 0, 40 * rise, limit=200)[0]
cv_delay = 1 / np.sqrt(k) / (1 + delay / mean_time)
t_grid = np.linspace(0, 60 * tau, 400001)
progress = cumulative_trapezoid(rate_ratio(t_grid) / tau, t_grid, initial=0)
rise_mean, rise_cv, _ = moments_from_survival(t_grid, gammaincc(k, progress))
assert abs(rise_mean - mean_time - delay) < 0.05
assert abs(rise_cv - cv_delay) < 2e-4

# Finite window: only events before its end are counted
window = 3000.0           # ns
u = window / tau
seen = gammainc(k, u)
m1 = k * gammainc(k + 1, u) / seen
m2 = k * (k + 1) * gammainc(k + 2, u) / seen
cv_window = np.sqrt(m2 - m1**2) / m1
kept = unit_sum[unit_sum < u]
assert abs(kept.std() / kept.mean() / cv_window - 1) < 0.005
assert abs(len(kept) / samples - seen) < 0.001
assert cv_window < cv_measured

print("MASTER EQUATION, EQUAL STEPS")
for n in cv_table:
    print(f"k = {n}: coefficient of variation = {cv_table[n]:.4f}")
print("INFERENCE")
print(f"measured coefficient of variation = {cv_measured:.2f}")
print(f"inferred number of steps k = {k_real:.2f}")
print("EXAMPLE")
print(f"film thickness = {thickness:.1f} nm")
print(f"voltage across film = {voltage:.1f} V")
print(f"field = {field:.2f} MV/cm")
print(f"grain diameter = {diameter:.1f} nm")
print(f"remanent polarization = {polarization:.0f} uC/cm2")
print(f"switched charge = {charge * 1e15:.4f} fC")
print(f"switched charge = {charge / electron_charge:.0f} electrons")
print(f"tau0 = {tau0:.1f} ns; Ea = {activation_field:.0f} MV/cm")
print(f"exponent Ea/E = {exponent:.2f}")
print(f"time per step = {tau:.1f} ns")
print(f"mean switching time = {mean_time:.0f} ns")
print(f"standard deviation of time = {np.sqrt(k) * tau:.0f} ns")
print("SAMPLING")
print(f"number of trials = {trials}")
print(f"standard error of c, formula = {standard_error:.4f}")
print(f"standard error of c, simulated = {sample_cv.std():.4f}")
for n in distance:
    print(f"k = {n} lies {distance[n]:.2f} standard errors away")
print("FIVE UNEQUAL STEPS, times 1,1,1,1,8/3")
print(f"coefficient of variation = {five_cv:.4f}")
print(f"skewness = {five_skew:.3f}; four equal: {2 / np.sqrt(k):.3f}")
print(f"scatter of sample skewness = {skew_scatter:.3f}")
print("NEGLECTED EFFECTS (true k = 4): c, apparent k")
print(f"amplitude noise {100 * noise_rms:.0f} % rms: "
      f"{cv_noise:.4f}, {1 / cv_noise**2:.2f}")
print(f"Ea drift {100 * drift_range:.0f} % in total: "
      f"{cv_drift:.4f}, {1 / cv_drift**2:.2f}")
print(f"pooled, thickness rms {thickness_rms:.1f} nm: "
      f"{cv_pool:.4f}, {1 / cv_pool**2:.2f}")
print(f"rise constant {rise:.0f} ns: {cv_delay:.4f}, {1 / cv_delay**2:.2f}")
print(f"window {window:.0f} ns: {cv_window:.4f}, {1 / cv_window**2:.2f}")
print(f"backward/forward rate {back_ratio:.1f}: "
      f"{back_cv:.4f}, {1 / back_cv**2:.2f}")
print("DETAILS OF THESE EFFECTS")
print(f"pooled spread of mean time v = {v_pool:.4f}")
print(f"k if pooled c is 0.5 = {k_corrected:.2f}")
print(f"thickness rms that alone gives c = 0.5: {s_limit * thickness:.2f} nm")
print(f"delay from voltage rise = {delay:.1f} ns")
print(f"events missed by window = {100 * (1 - seen):.2f} %")
print(f"mean time, backward steps = {back_mean * tau:.0f} ns")
print(f"mean time at 358 K = {hot_mean:.0f} ns")
print(f"rough breakdown field = {breakdown_field:.1f} MV/cm")
print(f"field / breakdown field = {field / breakdown_field:.2f}")
print(f"total time under field = {trials * window * 1e-6:.2f} ms")
print("all good")
```

Printed output:

```
MASTER EQUATION, EQUAL STEPS
k = 1: coefficient of variation = 1.0000
k = 2: coefficient of variation = 0.7071
k = 3: coefficient of variation = 0.5774
k = 4: coefficient of variation = 0.5000
k = 5: coefficient of variation = 0.4472
k = 8: coefficient of variation = 0.3536
INFERENCE
measured coefficient of variation = 0.50
inferred number of steps k = 4.00
EXAMPLE
film thickness = 10.0 nm
voltage across film = 2.0 V
field = 2.00 MV/cm
grain diameter = 10.0 nm
remanent polarization = 20 uC/cm2
switched charge = 0.0314 fC
switched charge = 196 electrons
tau0 = 0.1 ns; Ea = 16 MV/cm
exponent Ea/E = 8.00
time per step = 298.1 ns
mean switching time = 1192 ns
standard deviation of time = 596 ns
SAMPLING
number of trials = 200
standard error of c, formula = 0.0280
standard error of c, simulated = 0.0278
k = 3 lies 2.32 standard errors away
k = 5 lies 2.15 standard errors away
FIVE UNEQUAL STEPS, times 1,1,1,1,8/3
coefficient of variation = 0.5000
skewness = 1.240; four equal: 1.000
scatter of sample skewness = 0.259
NEGLECTED EFFECTS (true k = 4): c, apparent k
amplitude noise 1 % rms: 0.5079, 3.88
Ea drift 2 % in total: 0.5027, 3.96
pooled, thickness rms 0.3 nm: 0.5667, 3.11
rise constant 5 ns: 0.4943, 4.09
window 3000 ns: 0.4748, 4.44
backward/forward rate 0.1: 0.5383, 3.45
DETAILS OF THESE EFFECTS
pooled spread of mean time v = 0.2386
k if pooled c is 0.5 = 5.47
thickness rms that alone gives c = 0.5: 0.64 nm
delay from voltage rise = 13.8 ns
events missed by window = 0.99 %
mean time, backward steps = 1288 ns
mean time at 358 K = 326 ns
rough breakdown field = 4.0 MV/cm
field / breakdown field = 0.50
total time under field = 0.60 ms
all good
```
